# First-order transmission change from the Fisher–Lee and Caroli formulas, part 2

How does the transmission \(T\) per spin of a coherent device change when its potential changes, with energy \(E\) and leads fixed? The results below are tested here on a model wire. Energies are in meV and lengths in nm. A site is one mesh cell.

The device Hamiltonian is \(H\), and the left and right leads \(L,R\) enter through self-energies \(\Sigma_L,\Sigma_R\):

\[
G=(E-H-\Sigma_L-\Sigma_R)^{-1},\qquad
\Gamma_a=i(\Sigma_a-\Sigma_a^\dagger)\ge0,\qquad
\Gamma=\Gamma_L+\Gamma_R. \tag{1}
\]

Here \(T=\operatorname{Tr}[\Gamma_LG\Gamma_RG^\dagger]\). Lattice leads have hopping \(-t_0\) and mode self-energy \(-t_0\lambda_n\), where \(\lambda_n\) is the factor per column of an outgoing or decaying mode.

Lemma 2: for Hermitian \(H\), transmission is the same in both directions.

To first order in \(dH\),

\[
\boxed{dT=2\operatorname{Re}\operatorname{Tr}
[\Gamma_LG\,dH\,G\Gamma_RG^\dagger]+O(dH^2).} \tag{8}
\]

With \(\Gamma_a=W_aW_a^\dagger\), the amplitude \(s=iW_L^\dagger GW_R\) changes by

\[
\delta s=iW_L^\dagger G\,dH\,GW_R+O(dH^2). \tag{10}
\]

For a shift \(\varepsilon\) of site \(n\),

\[
\frac{\partial T}{\partial\varepsilon_n}=2\operatorname{Re}A_n,\qquad
A_n=\langle n|G\Gamma_RG^\dagger\Gamma_LG|n\rangle. \tag{11}
\]

\[
\left|\frac{\partial T}{\partial\varepsilon_n}\right|\le2\sqrt{B_n},\qquad
B_n=\langle n|G\Gamma_RG^\dagger|n\rangle
\langle n|G^\dagger\Gamma_LG|n\rangle. \tag{12}
\]

In a one-mode chain with real symmetric \(H\), at site \(j\) in a flat region left of the scatterer,

\[
\frac{\partial T}{\partial\varepsilon_j}
=\frac{2T}{\gamma}\operatorname{Im}\left[re^{-2ik(j-1)}\right], \tag{13}
\]

where \(k\) is the phase per column, \(\gamma=2t_0\sin k\), and \(r\) is the reflection amplitude from the left, referred to column 1.

Remark 2: if \(T\) equals the number of open modes, it is at its upper bound and the slope (11) vanishes at every site.

For finite \(\varepsilon\), with \(g=\langle n|G|n\rangle\) and \(\tau=\varepsilon/(1-\varepsilon g)\),

\[
T(\varepsilon)=T+2\operatorname{Re}(\tau A_n)+|\tau|^2B_n. \tag{14}
\]

Thus \(T(\varepsilon)-T=c_1\varepsilon+c_2\varepsilon^2+c_3\varepsilon^3+\ldots\), where

\[
\begin{aligned}
c_1&=2\operatorname{Re}A_n,\\
c_2&=2\operatorname{Re}(A_ng)+B_n,\\
c_3&=2\operatorname{Re}(A_ng^2)+2B_n\operatorname{Re}g.
\end{aligned}\tag{15}
\]

A central difference with step \(\eta\) gives

\[
\frac{T(\eta)-T(-\eta)}{2\eta}=c_1+c_3\eta^2+O(\eta^4). \tag{16}
\]

### The wire

The example has effective mass 0.067 electron masses, width 50 nm with hard side walls, and a 100 nm device region. Its potential in meV, with \(x,y\) in nm, is

\[
U=4e^{-(x-50)^2/(2\cdot12^2)}
+2e^{-[(x-35)^2+(y-30)^2]/(2\cdot8^2)}.
\]

The second term breaks the symmetry about the wire axis. On a square mesh of spacing \(a\), the finite-difference kinetic energy has diagonal \(4t_0\) and neighbour elements \(-t_0\), with \(t_0=\hbar^2/(2m^*a^2)\). At \(a=2.5\) nm, \(t_0=90.985\) meV and the device has 779 sites. The lowest lead thresholds are 2.240, 8.906 and 19.833 meV. Two modes are therefore open at \(E=12\) meV.

The reference calculation uses no Green function and no self-energy. It solves the device equations together with the equations of the adjoining lead columns, with the reflected and transmitted mode amplitudes as unknowns. Waves enter from the left, which Lemma 2 permits. It gives transmission 1.27117437 and reflection 0.72882563, whose sum is 2. The Green function gives the same transmission to the digits shown.

### Check of a site-energy shift

At (50, 15) nm the calculated quantities are

\[
\begin{aligned}
A_n&=(-9.907394-21.53917\,i)\times10^{-4}\ \text{meV}^{-1},\\
g&=(-6.738153-3.701500\,i)\times10^{-3}\ \text{meV}^{-1},\\
B_n&=1.362842\times10^{-5}\ \text{meV}^{-2}.
\end{aligned}
\]

Twice the real part of \(A_n\) is the predicted slope. The reference calculation was repeated with the site shifted by \(\pm0.2\) meV:

\[
\begin{aligned}
\text{formula:}\quad&-1.981478823\times10^{-3}\ \text{meV}^{-1},\\
\text{central difference:}\quad&-1.981480087\times10^{-3}\ \text{meV}^{-1}.
\end{aligned}
\]

The many digits serve this comparison within one lattice model. They are not an accuracy claim for a wire. The difference, \(-1.26\times10^{-9}\) per meV, can itself be predicted. Equation (15) gives

\[
c_3=(1.521-1.837)\times10^{-7}
=-3.16\times10^{-8}\ \text{meV}^{-3},
\]

and \(c_3(0.2\ \text{meV})^2=-1.26\times10^{-9}\) per meV. The discrepancy is thus the truncation error of the central difference. Over five tested sites, including sites in both end columns, the largest discrepancy was \(2.45\times10^{-9}\) per meV. The bound (12) was tested at all 779 sites. At the probe it is \(7.38\times10^{-3}\) per meV, and the actual magnitude is 27 percent of it.

For the quadratic coefficient,

\[
c_2=(-2.594+13.628)\times10^{-6}
=1.1034\times10^{-5}\ \text{meV}^{-2}.
\]

A second difference of the reference transmission with 1 meV steps gives the same value to these digits. The quadratic term reaches one tenth of the linear term at

\[
|\varepsilon|=0.1\left|\frac{c_1}{c_2}\right|
=\frac{1.9815\times10^{-4}}{1.1034\times10^{-5}}\ \text{meV}
=18.0\ \text{meV}.
\]

For positive shifts, the linear prediction compares with the reference change as follows.

| Shift (meV) | Linear \(dT\) | Actual \(dT\) |
|---:|---:|---:|
| 1 | −0.001981 | −0.001970 |
| 5 | −0.009907 | −0.009636 |
| 20 | −0.039630 | −0.035492 |

Relative to the actual change, the linear error is 0.6, 2.8 and 11.7 percent. At 20 meV, \(\tau=(17.550-1.145i)\) meV. The last two terms of (14) are then \(-0.039707\) and \(+0.004216\), with sum \(-0.035492\) before rounding of the parts. This reproduces the reference value.

### The sign map and the clean wire

The largest positive slope lies at (12.5, 37.5) nm. There the fixed potential is below 0.1 meV, so the site is in a nearly flat region ahead of the barrier. The one-mode result (13) predicts alternating signs in such a region, with period \(\pi/k\) once \(k\) is measured per unit length. From \(E-E_n=4t_0\sin^2(k_na/2)\), where \(E_n\) is the lead threshold, these periods are about 24 nm for the first mode and 43 nm for the second. With two modes the site also mixes them, and the response is the real part of a sum of interference terms. Equation (10) accounts for the possibility of a positive sign. Assigning this particular maximum to one mode would be a conjecture.

Removing \(U\) gives a direct test of the role of reflection. The clean wire has \(T=2\), and the largest calculated slope is \(4.9\times10^{-17}\) per meV, which is zero within rounding. A 5 meV shift at the same probe site changes the transmission by \(-3.53\times10^{-4}\). The change at perfect transmission thus begins beyond first order and is a loss, as Remark 2 requires.

### A smooth perturbation

A perturbation \(dU(\mathbf r)\) that is diagonal in the sites adds the individual responses:

\[
dT=\sum_n\frac{\partial T}{\partial\varepsilon_n}\,dU(\mathbf r_n). \tag{17}
\]

Take a Gaussian bump centred at the probe site, with standard deviation 10 nm. The formula and a central difference with step 0.01 meV both give \(-0.09559\) per meV of bump height. For a height of 0.5 meV, the linear change is \(-0.0478\), against an actual change of \(-0.0449\), an error of 6.4 percent relative to the latter.

At zero temperature and small bias, the conductance is \((2e^2/h)T\), where 2 counts spin. With \(2e^2/h=77.48\) μS, the linear conductance change is \(-3.70\) μS and the actual one is \(-3.48\) μS. A bump of 0.5 meV already has a larger relative error than a single-site shift of 5 meV. A large linear range in potential height for one cell therefore does not carry over to a perturbation covering many cells, which here changes the transmission about 48 times more per meV.

### Proposition 2. Why the leads must be held fixed

Let a prime denote \(d/dE\), and let \(\Sigma=\Sigma_L+\Sigma_R\). Away from lead thresholds,

\[
\begin{aligned}
\frac{dT}{dE}={}&-\sum_n\frac{\partial T}{\partial\varepsilon_n}
+2\operatorname{Re}\operatorname{Tr}[\Gamma_LG\Sigma'G\Gamma_RG^\dagger]\\
&+\operatorname{Tr}[\Gamma_L'G\Gamma_RG^\dagger]
+\operatorname{Tr}[\Gamma_LG\Gamma_R'G^\dagger].
\end{aligned}\tag{18}
\]

*Proof.* Differentiating \(GG^{-1}=1\) gives \(G'=-G(1-\Sigma')G\). Insert this and its adjoint in the derivative of the transmission trace. The unit matrix is the sum of \(|n\rangle\langle n|\), which gives the first term of (18). The part with \(\Sigma'\) gives the second. Differentiating the two broadening matrices gives the others. \(\square\)

For the lattice leads, \(\lambda_n+\lambda_n^{-1}=(e_n-E)/t_0\), where \(e_n\) is an eigenvalue of the lead-column Hamiltonian. Hence \((1-\lambda_n^{-2})\lambda_n'=-1/t_0\), and the mode self-energy \(-t_0\lambda_n\) has derivative \(1/(1-\lambda_n^{-2})\). It diverges at a threshold, where \(\lambda_n=\pm1\).

In the wire the device part is 0.1885 per meV and the lead part is 0.0548 per meV. Their sum, 0.2434 per meV before rounding of the parts, agrees with a central energy difference of the reference transmission. Raising all device sites with the leads fixed is therefore not equivalent to lowering the electron energy. Here the device part supplies 77 percent of the energy derivative. This share depends on where the boundary between device and lead is drawn. In the continuum model it is 72 percent for the 100 nm region and 128 percent if 20 nm of flat wire on each side is also counted as device, while the total derivative, 0.235 per meV in the continuum, is the same for both choices.

### Accuracy of the wire model

The site slope depends on cell area, because a shift of one cell is a smaller perturbation on a finer mesh. The quantity to compare is the slope divided by \(a^2\).

| Mesh (nm) | \(T\) | Site slope/\(a^2\) (\(10^{-4}\) meV\(^{-1}\) nm\(^{-2}\)) | Bump slope (meV\(^{-1}\)) |
|---:|---:|---:|---:|
| 5 | 1.325 | −3.66 | −0.108 |
| 2.5 | 1.271 | −3.17 | −0.0956 |
| 1.25 | 1.258 | −3.05 | −0.0923 |

From 2.5 to 1.25 nm, \(T\) falls by 0.013 and the bump slope loses 3.5 percent of its finer-mesh magnitude. If the remaining error scales as \(a^2\), another third of these last shifts remains. For the continuum model, about 1.25 for \(T\) and \(-0.09\) per meV for the bump slope are reasonable digits.

The parameters are rough values for a narrow GaAs wire defined by gates, and a local potential bump resembles the perturbation made by a scanning gate. The 10 nm bump and the 12 nm barrier are sharp for potentials made by electrodes some distance from the electrons, and a tip strong enough to deplete the wire lies outside linear response. Real gate-defined walls are also soft. Moving one hard wall outward by 2.5 nm, with \(U\) and the energy fixed, raises \(T\) to 1.509 and the magnitude of the bump slope by 33 percent on the 2.5 nm mesh. In the continuum limit \(T\) rises from 1.254 to 1.492 and the slope by 39 percent. Among the changes calculated here for a given total potential, this is the largest.

Two other corrections are smaller. At finite temperature, the linear conductance contains the average of \(T(E)\) weighted by \(-df/dE\), where \(f\) is the Fermi function. At 4.2 K, with chemical potential 12 meV, this average is 1.290 on the 2.5 nm mesh, against 1.271 at zero temperature, and the bump slope becomes \(-0.0918\) per meV. In the continuum limit the thermal values are about 1.274 and \(-0.089\) per meV. A rough correction for the nonparabolic band raises the mass by 0.7 percent, giving \(T=1.285\) and slope \(-0.0993\) per meV on the 2.5 nm mesh, and about 1.267 and \(-0.095\) per meV in the continuum limit. It counts only the 12 meV of in-plane energy. Vertical confinement in a real layer raises the mass further, and a total increase of 3.5 percent, for example, would raise \(T\) by about 0.07 and the magnitude of the bump slope by about 20 percent.

Screening matters when the external potential, and not the total one, is specified. In a two-dimensional electron gas with relative permittivity \(\kappa\), the linear Thomas–Fermi density change is \(-m^*V/(\pi\hbar^2)\), and the Coulomb kernel is \(e^2/(2\kappa\epsilon_0q)\). The total potential is then

\[
V=\frac{V_{\rm ext}}{1+q_s/q},\qquad
q_s=\frac{m^*e^2}{2\pi\kappa\epsilon_0\hbar^2}.
\]

With a rough \(\kappa=12.9\), \(q_s=0.196\) per nm. The Fourier component of the external bump at \(q=1/(10\ \text{nm})\) is reduced by a factor of about 3, and the peak of the whole Gaussian by about 2.7. This is a rough guide, since a narrow wire is not an extended two-dimensional gas. In (8), \(dH\) must be the total mean-field change, including this response. Phase breaking, spin–orbit coupling and correlation beyond the mean field are absent from all these numbers. The numerical output lists the main lattice values. The continuum-limit figures, the 3.5 percent mass case and the screening of the Gaussian peak are not part of it.

## Computed results

```
effective mass 0.067 m_e; width 50.0 nm; device length 100.0 nm
energy 12.0 meV; mesh 2.5 nm; hopping 90.985 meV
barrier 4.0 meV, sigma 12.0 nm, centre 50.0 nm
fixed bump 2.0 meV, sigma 8.0 nm, at (35.0, 30.0) nm
lowest three lead thresholds (meV): [ 2.24   8.906 19.833]
open lead modes: 2; device sites: 779
T from Green function: 1.27117437; from mode matching: 1.27117437
reflection from mode matching: 0.72882563
probe site: (50.0, 15.0) nm
site slope, formula: -1.981478823e-03 per meV
site slope, central difference: -1.981480087e-03 per meV
central-difference step: 0.2 meV
largest error over five tested sites: 2.45e-09 per meV
A at probe: -9.907394e-04 -2.153917e-03 i per meV
G_nn at probe: -6.738153e-03 -3.701500e-03 i per meV
B at probe: 1.362842e-05 per meV^2
slope bound at probe: 7.383338e-03 per meV
quadratic coefficient, formula: 1.103448e-05 per meV^2
quadratic coefficient, differences: 1.103426e-05 per meV^2
shift where quadratic/linear = 0.1: 17.957 meV
site shift 1 meV: linear dT -1.981479e-03, actual -1.970476e-03
site shift 5 meV: linear dT -9.907394e-03, actual -9.635608e-03
site shift 20 meV: linear dT -3.962958e-02, actual -3.549191e-02
most positive slope 1.5236e-03 per meV at (12.5, 37.5) nm
most negative slope -2.3231e-03 per meV at (45.0, 37.5) nm
share of sites with positive slope: 40.6 percent
smooth bump: height 0.5 meV, sigma 10.0 nm, at probe
smooth-bump slope: formula -0.0955900, difference -0.0955900 per meV
smooth-bump dT: linear -0.047795, actual -0.044915
conductance quantum 2e^2/h: 77.4809 microsiemens
smooth-bump conductance change: linear -3.7032, actual -3.4801 microsiemens
dT/dE: total 0.243394, device 0.188548, leads 0.054848 per meV
clean wire: T 2.00000000, largest slope 4.9e-17 per meV
clean wire, 5 meV site shift: actual dT -3.526799e-04
random matrices: largest derivative error 8.0e-09
lead-swap difference: Hermitian 1.4e-15, absorbing 0.2001
mesh 5.0 nm: T 1.325147, site slope/area -3.66022e-04 per meV nm^2, bump slope -0.107734 per meV
mesh 2.5 nm: T 1.271174, site slope/area -3.17037e-04 per meV nm^2, bump slope -0.095590 per meV
mesh 1.25 nm: T 1.258214, site slope/area -3.04526e-04 per meV nm^2, bump slope -0.092337 per meV
mesh shift 2.5 to 1.25 nm: T -0.012961, bump slope +0.003253 per meV
thermal energy at 4.2 K: 0.3619 meV
thermal averages: T 1.290198, bump slope -0.091833 per meV
nonparabolic mass factor (rough): 1.00696
with that mass: T 1.284903, bump slope -0.099320 per meV
one wall moved 2.5 nm: T 1.509141, bump slope -0.127424 per meV
rough 2D screening: wave number 0.1963 per nm, reduction factor 2.963
```
